\section*{Concentration-Only and Mixed Constants for Phosphate at 0.1 M Ionic Strength}

\section{The problem}

A phosphate buffer at 25 °C contains 0.080 mol/L NaCl, 0.005 mol/L NaH$_2$PO$_4$ and 0.005 mol/L Na$_2$HPO$_4$. The second dissociation of phosphoric acid,
\begin{equation}
\mathrm{H_2PO_4^-}\rightleftharpoons \mathrm{H^+}+\mathrm{HPO_4^{2-}},
\end{equation}
has the thermodynamic constant $K^\circ=a_{\rm H}a_2/a_1$ with $pK^\circ=7.20$. The subscripts 1 and 2 denote H$_2$PO$_4^-$ and HPO$_4^{2-}$, which also matches the size of their charges. Activities are $a_i=\gamma_i c_i/c^\circ$ with $c^\circ=1$ mol/L. Here $\log$ means the decimal logarithm and $pK=-\log K$.

Two working constants are in use:
\begin{equation}
K_c=\frac{c_{\rm H}\,c_2}{c_1\,c^\circ},\qquad
K'=\frac{a_{\rm H}\,c_2}{c_1}.
\end{equation}
The first contains concentrations throughout. The second, called mixed, keeps the activity of the proton, which is what a pH electrode is taken to report through $\mathrm{pH}=-\log a_{\rm H}$.

Find $pK_c$ and $pK'$ from the Davies equation,
\begin{equation}
\log\gamma_i=-z_i^2D,\qquad
D=A\left[\frac{\sqrt I}{1+\sqrt I}-0.3\,I\right],
\label{davies}
\end{equation}
with $A=0.5106$, and explain any difference between them. Then find the ratio $c_2/c_1$ that gives an electrode pH of 7.00. The ionic strength is the dimensionless sum $I=\tfrac12\sum_i z_i^2c_i/c^\circ$.

\section{A tempting solution}

The buffer contains 0.095 mol/L Na$^+$, so
\begin{equation}
I=\tfrac12\left(0.095+0.080+0.005+4\times0.005\right)=0.100 .
\end{equation}
The Davies bracket is $0.24025-0.03000=0.21025$, and $D=0.5106\times0.21025=0.1074$.

``Near neutral pH the proton concentration is only about $10^{-7}$ mol/L. Such a dilute species behaves ideally, so $\gamma_{\rm H}=1$ and $a_{\rm H}=c_{\rm H}/c^\circ$. The phosphates are far more concentrated and do need correction. The two constants are therefore equal, and
\begin{equation}
pK_c=pK'=pK^\circ+\log\gamma_2-\log\gamma_1
=7.20-4D+D=6.878\text{.''}
\end{equation}

One of these two values is right and the other is wrong.

\section{Where the fault lies}

The fault is the step from ``dilute'' to ``ideal''. An ion's activity coefficient measures its interaction with all the ions around it. A proton at $10^{-7}$ mol/L seldom meets another proton, but it sits in a solution of ionic strength 0.1. The origin of $A$ shows this directly.

Treat water as a continuum of permittivity $\varepsilon=78.4\,\varepsilon_0$, and place an ion of charge $ze$ at the origin. The surrounding ions, of mean number density $n_i=N_Ac_i$, follow the Boltzmann distribution in the potential $\phi$. For $|z_ie\phi|\ll kT$ their charge density is
\begin{equation}
\rho=\sum_i z_ie\,n_i\left(1-\frac{z_ie\phi}{kT}\right)
=-\frac{e^2\phi}{kT}\sum_i z_i^2n_i ,
\end{equation}
because $\sum_i z_in_i=0$ by electroneutrality. The remaining sum is $2N_Ac^\circ I$, so Poisson's equation $\nabla^2\phi=-\rho/\varepsilon$ becomes
\begin{equation}
\nabla^2\phi=\kappa^2\phi,\qquad
\kappa^2=\frac{2N_Ae^2c^\circ I}{\varepsilon kT},
\end{equation}
with $c^\circ=1000$ mol/m$^3$ in SI units. The solution that vanishes far away and approaches the bare Coulomb potential at small $r$ is $\phi=ze\,e^{-\kappa r}/(4\pi\varepsilon r)$. Subtracting the ion's own potential leaves that of the cloud, which at the ion is
\begin{equation}
\psi=\lim_{r\to0}\frac{ze\,(e^{-\kappa r}-1)}{4\pi\varepsilon r}
=-\frac{ze\kappa}{4\pi\varepsilon}.
\end{equation}

Now charge the ion gradually from 0 to $ze$. When a fraction $\lambda$ is in place, the cloud potential is $\lambda\psi$, and the next portion of charge is $ze\,d\lambda$. The work is $ze\psi\int_0^1\lambda\,d\lambda=ze\psi/2$. This is the non-ideal part of the chemical potential per ion, $kT\ln\gamma$, so
\begin{equation}
\ln\gamma=-\frac{z^2e^2\kappa}{8\pi\varepsilon kT}.
\label{limiting}
\end{equation}
The ion's own concentration does not appear separately. It enters through $I$, to which the proton contributes almost nothing here. The proton therefore has the activity coefficient of any singly charged ion in this model, however dilute it is.

Since $\kappa\propto\sqrt I$, equation (\ref{limiting}) reads $\log\gamma=-z^2A\sqrt I$. With the Bjerrum length $\ell=e^2/(4\pi\varepsilon kT)=0.7149$ nm and the Debye length $1/\kappa=0.9614$ nm at $I=0.1$,
\begin{equation}
A=\frac{\ell\kappa}{2\ln10\,\sqrt I}
=\frac{0.7149}{2\times2.3026\times0.9614\times0.31623}=0.5106 .
\end{equation}
This limiting law is for point ions at low ionic strength. The Davies equation keeps its $A$ and adds a denominator, which weakens the effect as ions of finite size would, and an empirical linear term. At $I=0.1$ the limiting law would give 0.161 in place of $D=0.107$, so these corrections matter.

\section{The right solution}

Insert the activities into the thermodynamic constant:
\begin{equation}
K^\circ=\frac{(\gamma_{\rm H}c_{\rm H}/c^\circ)(\gamma_2c_2/c^\circ)}{\gamma_1c_1/c^\circ}
=K_c\,\frac{\gamma_{\rm H}\gamma_2}{\gamma_1}.
\end{equation}
Solve for $K_c$ and take $-\log$ of both sides:
\begin{align}
pK_c&=pK^\circ+\log\gamma_{\rm H}+\log\gamma_2-\log\gamma_1\nonumber\\
&=pK^\circ-D-4D+D=pK^\circ-4D .
\label{pkc}
\end{align}
For the mixed constant $a_{\rm H}$ is left whole, so $K^\circ=K'\gamma_2/\gamma_1$ and
\begin{equation}
pK'=pK^\circ+\log\gamma_2-\log\gamma_1
=pK^\circ-4D+D=pK^\circ-3D .
\label{pkm}
\end{equation}
With $4D=0.4294$ and $3D=0.3221$,
\begin{align}
pK_c&=7.20-0.4294=6.771, & K_c&=1.696\times10^{-7},\\
pK'&=7.20-0.3221=6.878, & K'&=1.325\times10^{-7}.
\end{align}
Given the two decimals of $pK^\circ$, the answers to quote are 6.77 and 6.88. The tempting solution found the mixed constant correctly and gave its value to $K_c$ as well, which makes $K_c$ too small by 22\% of its right value.

\section{Why the two constants differ}

Dividing the definitions gives
\begin{equation}
\frac{K'}{K_c}=\frac{a_{\rm H}c^\circ}{c_{\rm H}}=\gamma_{\rm H},\qquad
pK'-pK_c=-\log\gamma_{\rm H}=D .
\end{equation}
Both constants describe the same solution at the same equilibrium. They differ in how the proton is counted. With $\gamma_{\rm H}=0.781$, the proton concentration in units of $c^\circ$ is 1.28 times its activity. In the equimolar buffer, $c_2/c_1=1$ makes the pH equal to $pK'=6.878$, while $-\log(c_{\rm H}/c^\circ)$ equals $pK_c=6.771$.

Both values lie below 7.20 because the ionic cloud lowers the free energy of an ion in proportion to $z^2$. Dissociation turns one ion with $z^2=1$ into two with $z^2=1$ and $z^2=4$, a net gain of 4, so adding salt favours the products as long as $D$ grows with $I$. In the Davies equation it does so up to $I\approx0.4$. The mixed constant leaves the proton's share inside $a_{\rm H}$, and a gain of 3 remains.

The same count covers other acids. For an acid of charge $z$ and a base of charge $z-1$, equations (\ref{pkc}) and (\ref{pkm}) become
\begin{align}
pK_c&=pK^\circ-D\left[1+(z-1)^2-z^2\right]=pK^\circ-(2-2z)D,\\
pK'&=pK^\circ-D\left[(z-1)^2-z^2\right]=pK^\circ-(1-2z)D .
\end{align}
Phosphate has $z=-1$, which returns 4 and 3. For ammonium, $z=+1$: $pK_c$ does not move at all in this model, while $pK'$ rises by $D$. The difference is $-\log\gamma_{\rm H}$ in each case, since it belongs to the proton and not to the acid. It equals $D$ in the Davies model; an extended Debye-H\"uckel form with an ion size of 0.9 nm for the proton would give about 0.08 instead of 0.107. As $I\to0$, $D$ vanishes and both constants merge with $K^\circ$.

\section{A check from the free energy}

The result can be tested without using the equilibrium expression. Let $g$ be the free energy per volume divided by $RT$, with concentrations in units of $c^\circ$:
\begin{equation}
g=\sum_i c_i(\ln c_i-1)+c_2\,pK^\circ\ln10-2\ln10\int_0^I D(x)\,dx .
\end{equation}
The second term is $c_2$ times the standard free energy of the reaction, which is $pK^\circ\ln10$ in units of $RT$ per mole. Because $\partial I/\partial c_i=z_i^2/2$, the last term contributes $-z_i^2D\ln10=\ln\gamma_i$ to $\partial g/\partial c_i$, as it should.

Minimising $g$ numerically over the extent of dissociation in the equimolar buffer gave $pK_c=6.77057$ and $pK'=6.87793$, in agreement with the formulas. Two other buffers with the same NaCl and the same $I$, with 0.002 and 0.006 mol/L or 0.011 and 0.003 mol/L of the acid and base salts, gave the same constants within $3\times10^{-6}$ in $pK$. This constancy is built into the model, whose activity coefficients depend on composition only through $I$; in real buffers specific ion interactions make the constants drift slightly with the ratio even at fixed $I$. Self-ionisation of water was left out; it affects how much acid dissociates, not the value of the constants.

There is a further difference between the two. Add a uniform electric potential to the solution, so that each $\log a_i$ shifts by $z_is$. The combination $\gamma_{\rm H}\gamma_2/\gamma_1$ in $K_c$ has net charge $1-2+1=0$ and does not change. In $K'$ the factor $\gamma_1/\gamma_2$ shifts by $-s+2s=s$ in its logarithm, so $pK'$ falls by $s$. The minimisation with $s=0.10$ confirmed this: $pK_c$ stayed put and $pK'$ changed by $-0.1000$. The composition of a neutral solution therefore fixes $K_c$, whereas $K'$ also depends on the convention that assigns an activity to a single ion, here $\gamma_{\rm H}=\gamma_1$ from Davies. A mixed constant should be used with a pH scale based on a compatible convention.

\section{Setting the buffer to pH 7.00}

An electrode reading is an activity, so it belongs with $K'$. Taking $-\log$ of the definition of $K'$ gives $\mathrm{pH}=pK'+\log(c_2/c_1)$, and
\begin{equation}
\frac{c_2}{c_1}=10^{7.00-6.8779}=1.325 .
\end{equation}
Given the two decimals of $pK^\circ$, the ratio to quote is 1.3; the further digits serve only for the comparison that follows.
Putting $pK_c$ in the same place would give $10^{7.00-6.7706}=1.696$. A buffer made to that ratio, with NaCl and $I$ held at their values above, comes out at pH 7.107. The pH exceeds the target by $D=-\log\gamma_{\rm H}$.

The same choice places a line on a Pourbaix diagram. The reaction transfers no electrons, so the boundary between the two phosphates is vertical. Drawn for equal activities it stands at pH 7.20; drawn for equal concentrations at $I=0.1$ it stands at 6.88.

\section{How far to trust the numbers}

The Davies coefficient 0.3 is empirical, and 0.2 is also in use. With 0.2 the results become $pK_c=6.750$ and $pK'=6.863$, so the second decimal already depends on the model.

A real sodium phosphate buffer also breaks the assumption of free ions, since some HPO$_4^{2-}$ pairs with Na$^+$. Take a rough trial association constant of 5 for the pair NaHPO$_4^-$. The pair is singly charged, so at $I=0.1$ the constant in concentrations is $5\gamma_{\rm Na}\gamma_2/\gamma_1=5\times0.372=1.86$. If $c_2$ is then taken to mean all HPO$_4^{2-}$, paired or free, both apparent constants grow by the factor $1+1.86\times0.095=1.18$, and both $pK$ values fall by 0.07. This estimate treats all sodium as free and holds $I$ fixed. Under those assumptions it leaves the difference $pK'-pK_c$ unchanged. It should not simply be added to the Davies result, because the empirical linear term already absorbs part of such short-range effects. The standard buffer of 0.025 mol/kg each of KH$_2$PO$_4$ and Na$_2$HPO$_4$ also has $I=0.1$, and its assigned pH at 25 °C is 6.865. Davies alone gives 6.878 for it, whereas Davies with this pairing gives about 6.83, further from the assigned value. Warming by 5 K, with a rough reaction enthalpy of 4 kJ/mol, lowers $pK^\circ$ by about 0.01.

The Davies equation loses accuracy well before the ionic strength reaches 1, and constants measured in the medium itself are then the safer choice. The full set of values is in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
temperature: 298.15 K; relative permittivity: 78.4
thermodynamic pK: 7.20; ionic strength: 0.100 mol/L
buffer NaCl: 0.080 mol/L
buffer NaH2PO4: 0.005 mol/L; Na2HPO4: 0.005 mol/L
total sodium: 0.095 mol/L
ionic strength of buffer: 0.100 mol/L
Bjerrum length: 0.7149 nm
Debye length at 0.1 mol/L: 0.9614 nm
Debye-Hueckel A: 0.5106 (dimensionless)
sqrt(I): 0.31623
sqrt(I)/(1+sqrt(I)): 0.24025
Davies bracket: 0.21025
D = -log10 gamma(z=1): 0.1074
-log10 gamma(z=2): 0.4294
gamma of H+ and H2PO4-: 0.7810
gamma of HPO4(2-): 0.3720
3 D: 0.3221; 4 D: 0.4294
thermodynamic K: 6.310e-08
concentration-only K: 1.696e-07
mixed K: 1.325e-07
concentration-only pK: 6.771
mixed pK: 6.878
K_conc / K_mixed = 1/gamma_H: 1.2804
minimisation, concentration-only pK: 6.77057
minimisation, mixed pK: 6.87793
equimolar buffer: pH 6.878, -log10[H+] 6.771
potential test: imposed log10 a_H shift 0.10
  change of pK_conc: 0.0000
  change of pK_mixed: -0.1000
target electrode pH: 7.00
base/acid ratio from mixed pK: 1.325
base/acid ratio from pK_conc (wrong): 1.696
pH obtained with right ratio: 7.000
pH obtained with wrong ratio: 7.107
Davies coefficient 0.2: pK_conc 6.750
Davies coefficient 0.2: pK_mixed 6.863
trial Na-HPO4 association constant: 5.0 (rough)
pairing shift of both apparent pK: -0.071
rough reaction enthalpy: 4.0 kJ/mol
shift of thermodynamic pK for +5 K: -0.012
\end{verbatim}
